# Lifetime energy throughput of a capacitor and the optimum field 2/γ: verification in Python

```python
"""Lifetime energy throughput of a cycled capacitor.
Result under test: if delivered energy per cycle is a*E^2 and life is
N0*exp(-gamma*E), throughput U = energy*life is greatest at E = 2/gamma.
For an antiferroelectric film the square law ends at the forward switching
field Ef; above it the film also delivers Ps*Eb (Ps switched polarization,
Eb back-switching field). With x = gamma*Ef >= 2, J = 1 + Ps*Eb/(a*Ef^2),
2/gamma is the global optimum exactly when J*(x/2)^2*exp(2-x) < 1.
Units: field MV/cm, polarization uC/cm2, energy density J/cm3.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Round parameters, rough regime of antiferroelectric zirconia films
eps_r = 35.0
Ps = 20.0
Ef = 2.0
Eb = 1.0
gamma = 8.0
E_ref = 3.0
N_ref = 1e9
thickness_nm = 10.0
E_breakdown = 4.0
spread = 0.3
T_room, T_use = 300.0, 358.0
service_years = 10.0

# C/m2 to uC/cm2 is a factor 100; MV/cm to V/m is a factor 1e8
permittivity = const.epsilon_0 * eps_r * 1e8 * 100.0
a = permittivity / 2
N0 = N_ref * np.exp(gamma * E_ref)
E_opt = 2 / gamma

single = (np.array([0.0]), np.array([1.0]))
offsets = np.linspace(-5 * spread, 5 * spread, 601)
weights = np.exp(-offsets**2 / (2 * spread**2))
ensemble = (offsets, weights / weights.sum())


def work_on_film(field, polarization):
    """Integral of E dP along a traced path."""
    return np.sum(0.5 * (field[1:] + field[:-1]) * np.diff(polarization))


def delivered(peak, regions=single, points=2001):
    """Trace the discharge from the peak field to zero.
    Each region has its loop rigidly shifted by an offset field."""
    shift, weight = regions
    field = np.linspace(peak, 0.0, points)
    was_switched = peak >= Ef + shift
    still = (field[:, None] >= Eb + shift[None, :]) & was_switched[None, :]
    return -work_on_film(field, permittivity * field + Ps * (still @ weight))


def charging(peak, points=2001):
    field = np.linspace(0.0, peak, points)
    return work_on_film(field, permittivity * field + Ps * (field >= Ef))


# Energy per cycle: traced loop against the branch formulas
for field in (0.1, E_opt, 1.5):
    assert abs(delivered(field) / (a * field**2) - 1) < 1e-9
for field in (2.0, 2.5, 3.0):
    # one field step times Ps bounds the error of the traced jump
    assert abs(delivered(field) - a * field**2 - Ps * Eb) < 0.03
loss = charging(E_ref) - delivered(E_ref)
assert abs(loss - Ps * (Ef - Eb)) < 0.06


def best_field(log_throughput, low, high):
    found = minimize_scalar(lambda e: -log_throughput(e), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    return found.x


# Position, height and shape of the maximum
for g in (4.0, 8.0, 12.0):
    top = best_field(lambda e: np.log(delivered(e)) - g * e, 0.02, 1.9)
    assert abs(top - 2 / g) < 1e-5
E_found = best_field(lambda e: np.log(delivered(e)) - gamma * e, 0.02, 1.9)


def throughput(field):
    return delivered(field) * N0 * np.exp(-gamma * field)


U_opt = throughput(E_found)
assert abs(U_opt / (4 * a * N0 * np.exp(-2) / gamma**2) - 1) < 1e-8
for r in (0.5, 1 / 1.1, 2.0):
    assert abs(throughput(r * E_opt) / U_opt - r**2 * np.exp(2 - 2 * r)) < 1e-8
h = 1e-3
curvature = (np.log(throughput(E_opt + h)) + np.log(throughput(E_opt - h))
             - 2 * np.log(throughput(E_opt))) / h**2
assert abs(curvature / (-gamma**2 / 2) - 1) < 1e-3
penalty = 1 - throughput(E_opt / 1.1) / U_opt
assert abs(penalty - 0.1**2) < 0.003

# Fade by 30 percent over life: explicit sum over cycles, short-lived device
for field in (0.1, 0.25, 0.6):
    life = 1e6 * np.exp(-gamma * field)
    cycle = np.arange(1, int(life) + 1)
    total = np.sum(delivered(field) * (1 - 0.3 * cycle / life))
    # whole cycles only: relative error of order one over life
    assert abs(total / (delivered(field) * life) - 0.85) < 3 / life

# Scan of the whole field range, sharp and spread switching
grid = np.arange(1, 401) / 100
sharp_energy = np.array([delivered(e) for e in grid])
spread_energy = np.array([delivered(e, ensemble) for e in grid])
life_grid = N0 * np.exp(-gamma * grid)
for energy in (sharp_energy, spread_energy):
    assert abs(grid[np.argmax(energy * life_grid)] - E_opt) < 0.011

# Restricted windows on the pure square law
for low, high, expected in ((1.0, 3.5, 1.0), (0.05, 0.2, 0.2)):
    window = np.linspace(low, high, 2001)
    chosen = window[np.argmax(window**2 * np.exp(-gamma * window))]
    assert abs(chosen - expected) < 1e-9

# Global criterion, tested by scans on both sides of the tie
J = 1 + Ps * Eb / (a * Ef**2)


def log_step_ratio(g):
    x = g * Ef
    return np.log(J) + 2 * np.log(x / 2) + 2 - x


step_ratio = throughput(Ef) / U_opt
assert abs(step_ratio / np.exp(log_step_ratio(gamma)) - 1) < 2e-3
gamma_tie = brentq(log_step_ratio, 2 / Ef, 10.0)
below = grid[np.argmax(sharp_energy * np.exp(-0.98 * gamma_tie * grid))]
above = grid[np.argmax(sharp_energy * np.exp(-1.02 * gamma_tie * grid))]
assert abs(below - Ef) < 1e-9
assert abs(above - 2 / (1.02 * gamma_tie)) < 0.011
# x < 2: the optimum is at or above switching
assert grid[np.argmax(sharp_energy * np.exp(-0.8 * grid))] >= Ef


def spread_balance(g):
    curve = np.log(spread_energy) - g * grid
    return curve[grid >= 1.3].max() - curve[grid < 1.3].max()


gamma_tie_spread = brentq(spread_balance, 1.7, 3.0)

# Finite service time
service = []
for clock in (1e3, 1e6):
    cap = clock * service_years * const.Julian_year
    E_cap = np.log(N0 / cap) / gamma
    expected = max(E_opt, E_cap)
    for energy in (sharp_energy, spread_energy):
        usable = energy * np.minimum(life_grid, cap)
        assert abs(grid[np.argmax(usable)] - expected) < 0.011
    service.append((clock, cap, expected, delivered(expected),
                    delivered(expected, ensemble)))

# Thermochemical temperature dependence, with wear only at the peak field E:
# life ~ exp(-dipole*E/(kB*T)). Wear averaged over a cycle's waveform
# generally changes the factor 2 in the best field 2*kB*T/dipole.
dipole = gamma * 1e-8 * const.k * T_room
E_hot = best_field(lambda e: 2 * np.log(e)
                   - dipole * e * 1e8 / (const.k * T_use), 0.02, 1.9)
assert abs(E_hot - E_opt * T_use / T_room) < 1e-5

# Other lifetime laws with the same value and slope at the test field
power = gamma * E_ref
G = gamma * E_ref**2


def log_life_power(e):
    return np.log(N_ref) - power * np.log(e / E_ref)


def log_life_inverse(e):
    return np.log(N_ref) + G * (1 / e - 1 / E_ref)


for law in (log_life_power, log_life_inverse):
    slope = (law(E_ref + h) - law(E_ref - h)) / (2 * h)
    assert abs(slope / -gamma - 1) < 1e-4
    assert np.all(np.diff(2 * np.log(grid) + law(grid)) < 0)

N_opt = N0 * np.exp(-gamma * E_found)
years_opt = N_opt / 1e6 / const.Julian_year
cm_thick = thickness_nm * 1e-7
print(f"relative permittivity: {eps_r:.0f}")
print(f"switched polarization Ps: {Ps:.0f} uC/cm2")
print(f"forward, back switching field: {Ef:.1f}, {Eb:.1f} MV/cm")
print(f"lifetime slope gamma: {gamma:.1f} cm/MV")
print(f"life at {E_ref:.1f} MV/cm: {N_ref:.1e} cycles")
print(f"film thickness: {thickness_nm:.0f} nm")
print(f"coefficient a: {a:.4f} J/cm3 per (MV/cm)^2")
print(f"life prefactor N0: {N0:.3e} cycles")
print(f"best field found: {E_found:.5f} MV/cm")
print(f"2/gamma: {E_opt:.5f} MV/cm")
print(f"voltage at best field: {E_found * 1e6 * cm_thick:.3f} V")
print(f"energy per cycle there: {delivered(E_found):.4f} J/cm3")
print(f"life there: {N_opt:.3e} cycles")
print(f"formal throughput there: {U_opt:.3e} J/cm3")
print(f"time to use that life at 1 MHz: {years_opt:.3e} years")
print(f"U/U* at half the best field: {throughput(E_opt/2)/U_opt:.4f}")
print(f"U/U* at twice the best field: {throughput(2*E_opt)/U_opt:.4f}")
print(f"loss if gamma is taken 10% high: {100*penalty:.2f} %")
print(f"delivered at {E_ref:.1f} MV/cm: {delivered(E_ref):.2f} J/cm3")
print(f"charging work at {E_ref:.1f} MV/cm: {charging(E_ref):.2f} J/cm3")
print(f"U/U* at {E_ref:.1f} MV/cm: {throughput(E_ref)/U_opt:.2e}")
print(f"x = gamma*Ef: {gamma*Ef:.1f}")
print(f"energy jump factor J: {J:.3f}")
print(f"U/U* at forward switching: {step_ratio:.2e}")
print(f"gamma at tie, sharp switching: {gamma_tie:.3f} cm/MV")
print(f"spread of switching fields: {spread:.1f} MV/cm")
print(f"gamma at tie, spread switching: {gamma_tie_spread:.3f} cm/MV")
print(f"service time: {service_years:.0f} years")
for clock, cap, field, energy, energy_spread in service:
    print(f"clock {clock:.0e} Hz: cycles available {cap:.3e}")
    print(f"  best field: {field:.3f} MV/cm")
    print(f"  energy per cycle, sharp: {energy:.2f} J/cm3")
    print(f"  energy per cycle, spread: {energy_spread:.2f} J/cm3")
    print(f"  service throughput, sharp: {energy*cap:.3e} J/cm3")
    print(f"  gain over 2/gamma, sharp: {energy/delivered(E_opt):.1f}")
    print(f"  share of breakdown field: {field/E_breakdown:.3f}")
print(f"hysteresis heat at 1 kHz: {loss*cm_thick*1e3:.4f} W/cm2")
print(f"rough breakdown field: {E_breakdown:.1f} MV/cm")
print(f"2/gamma over breakdown field: {E_opt/E_breakdown:.4f}")
print(f"effective dipole: {dipole/const.e*1e10:.1f} e*angstrom")
print(f"best field at {T_room:.0f} K: {E_opt:.4f} MV/cm")
print(f"best field at {T_use:.0f} K: {E_hot:.4f} MV/cm")
print(f"matched power-law exponent: {power:.0f}")
print(f"matched inverse-field constant G: {G:.0f} MV/cm")
print(f"log10 life at 2/gamma, exponential: {np.log10(N_opt):.1f}")
print(f"log10 life, power law: {log_life_power(E_opt)/np.log(10):.1f}")
print(f"log10 life, inverse law: {log_life_inverse(E_opt)/np.log(10):.1f}")
print("no test failed")
```

Output:

```
relative permittivity: 35
switched polarization Ps: 20 uC/cm2
forward, back switching field: 2.0, 1.0 MV/cm
lifetime slope gamma: 8.0 cm/MV
life at 3.0 MV/cm: 1.0e+09 cycles
film thickness: 10 nm
coefficient a: 1.5495 J/cm3 per (MV/cm)^2
life prefactor N0: 2.649e+19 cycles
best field found: 0.25000 MV/cm
2/gamma: 0.25000 MV/cm
voltage at best field: 0.250 V
energy per cycle there: 0.0968 J/cm3
life there: 3.585e+18 cycles
formal throughput there: 3.472e+17 J/cm3
time to use that life at 1 MHz: 1.136e+05 years
U/U* at half the best field: 0.6796
U/U* at twice the best field: 0.5413
loss if gamma is taken 10% high: 0.88 %
delivered at 3.0 MV/cm: 33.94 J/cm3
charging work at 3.0 MV/cm: 53.95 J/cm3
U/U* at 3.0 MV/cm: 9.78e-08
x = gamma*Ef: 16.0
energy jump factor J: 4.227
U/U* at forward switching: 2.25e-04
gamma at tie, sharp switching: 2.722 cm/MV
spread of switching fields: 0.3 MV/cm
gamma at tie, spread switching: 2.188 cm/MV
service time: 10 years
clock 1e+03 Hz: cycles available 3.156e+11
  best field: 2.281 MV/cm
  energy per cycle, sharp: 28.05 J/cm3
  energy per cycle, spread: 23.06 J/cm3
  service throughput, sharp: 8.852e+12 J/cm3
  gain over 2/gamma, sharp: 289.6
  share of breakdown field: 0.570
clock 1e+06 Hz: cycles available 3.156e+14
  best field: 1.417 MV/cm
  energy per cycle, sharp: 3.11 J/cm3
  energy per cycle, spread: 3.27 J/cm3
  service throughput, sharp: 9.821e+14 J/cm3
  gain over 2/gamma, sharp: 32.1
  share of breakdown field: 0.354
hysteresis heat at 1 kHz: 0.0200 W/cm2
rough breakdown field: 4.0 MV/cm
2/gamma over breakdown field: 0.0625
effective dipole: 20.7 e*angstrom
best field at 300 K: 0.2500 MV/cm
best field at 358 K: 0.2983 MV/cm
matched power-law exponent: 24
matched inverse-field constant G: 72 MV/cm
log10 life at 2/gamma, exponential: 18.6
log10 life, power law: 34.9
log10 life, inverse law: 123.7
no test failed
```
